# Double donor in one orbital: the screened charge $Z-5/16$

## 1. Premises and units

- Electrons move in one isotropic parabolic band of mass $m^*$. The band edge is the zero of energy.
- The host has a constant relative permittivity $\varepsilon$.
- The core is a point charge $+Ze$. It binds $n=0$, 1 or 2 electrons.
- Left out of the model: central-cell potential, valley degeneracy, spin–orbit coupling, lattice relaxation.
- Two electrons form a spin singlet, so their spatial function is symmetric.

Lengths are in $a^*$ and energies in $\mathrm{Ry}^*$:

$$a^*=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{m^*e^2},\qquad \mathrm{Ry}^*=\frac{\hbar^2}{2m^*a^{*2}}=\frac{e^2}{8\pi\varepsilon_0\varepsilon a^*}.$$

In these units

$$H_1=-\nabla^2-\frac{2Z}{r},\qquad H_2=-\nabla_1^2-\nabla_2^2-\frac{2Z}{r_1}-\frac{2Z}{r_2}+\frac{2}{r_{12}}.$$

Let $E(n)$ be the lowest energy with $n$ electrons, and $E(0)=0$. Definitions:

$$I_1=E(1)-E(2),\qquad I_2=-E(1),\qquad U=E(2)+E(0)-2E(1)=I_2-I_1.$$

$I_1$ removes the first electron from the pair, $I_2$ removes the remaining one. For $Z=2$ the centre is a double donor with charge states $q=2-n$.

## 2. The smallest model

Take one spatial orbital with an adjustable exponent $\zeta$:

$$\varphi(r)=\sqrt{\zeta^3/\pi}\;e^{-\zeta r}.$$

With spin it gives four states: empty, up, down, pair. Three integrals are needed.

**Kinetic energy.** $\int|\nabla\varphi|^2d^3r=\zeta^2$.

**Attraction.** $-2Z\int\varphi^2/r\,d^3r=-2Z\zeta$.

**Repulsion.** One electron's charge cloud produces, by Gauss's law, the potential energy

$$v(r)=\frac{2}{r}\left[1-(1+\zeta r)e^{-2\zeta r}\right]$$

for the other electron. Averaging over the second cloud gives

$$\int\varphi^2v\,d^3r=\frac{5}{4}\zeta .$$

The energy with $n$ electrons in the orbital is therefore

$$E_n(\zeta)=n\left(\zeta^2-2Z\zeta\right)+\frac{n(n-1)}{2}\,\frac{5}{4}\zeta .$$

## 3. Closed solution

**One electron.** $E_1=(\zeta-Z)^2-Z^2$. The minimum lies at $\zeta=Z$:

$$E(1)=-Z^2 .$$

At $\zeta=Z$ the orbital is a nodeless eigenfunction of $H_1$, so this is the ground energy of $H_1$ itself.

**Two electrons.** Complete the square:

$$E_2=2\zeta^2-4Z\zeta+\frac54\zeta=2\left(\zeta-Z+\frac{5}{16}\right)^2-2\left(Z-\frac{5}{16}\right)^2 .$$

Hence, for $Z>5/16$,

$$\boxed{\;Z_{\rm eff}=Z-\frac{5}{16},\qquad E(2)=-2\left(Z-\frac{5}{16}\right)^2\;}$$

The ionisation energies and the correlation energy of the levels follow:

$$I_1=2\left(Z-\frac{5}{16}\right)^2-Z^2,\qquad I_2=Z^2,\qquad U=\frac54Z-\frac{25}{128}.$$

**Reading $U$.** The term $5Z/4$ is the repulsion in the unrelaxed orbital $\zeta=Z$. The term $25/128=2(5/16)^2$ is the energy gained when the pair's orbital expands to $\zeta=Z_{\rm eff}$.

**For $Z=2$:**

- $Z_{\rm eff}=$ 1.6875
- $E(2)=$ −5.695 Ry\*
- $I_1=$ 1.695 Ry\*
- $I_2=4$ Ry\*
- $U=$ 2.305 Ry\*

## 4. What the screened charge does not give

$Z_{\rm eff}^2$ is half of the pair's total binding energy. It is not $I_1$. For $Z=2$ it equals 2.848 Ry\*, which is larger than $I_1$.

Split the removal of one electron into two steps.

1. Remove it with the orbital frozen at $\zeta=Z_{\rm eff}$. The cost is
$$I_{\rm frozen}=E_1(Z_{\rm eff})-E(2)=Z_{\rm eff}^2-\frac58Z_{\rm eff}.$$
2. Let the remaining electron contract to $\zeta=Z$. The gain is
$$E_1(Z_{\rm eff})-E(1)=\left(\frac{5}{16}\right)^2 .$$

For $Z=2$ the steps are 1.793 Ry\* and 0.0977 Ry\*. Their difference is $I_1$.

A hydrogenic reading of the first level, $I_1=Z_1^2$, would give $Z_1=$ 1.30. This is smaller than $Z_{\rm eff}$, so a charge read from the level must not be put into the orbital exponent.

## 5. Charge transition levels

Let $\mu$ be the electron chemical potential measured from the band edge. For $Z=2$ the formation energies are

$$F_q=F_{\rm ref}+E(2-q)+q\mu ,$$

with the same $F_{\rm ref}$ for all three charge states. Equal formation energies give the levels:

- $F_0=F_+$ at $\mu=E(2)-E(1)=-I_1$. This is the $(+/0)$ level.
- $F_+=F_{2+}$ at $\mu=E(1)=-I_2$. This is the $(2+/+)$ level.

Since $U>0$, the $+$ state has the lowest formation energy for $-I_2<\mu<-I_1$. The window has width $U$. At its centre the other two charge states each cost $U/2$ more.

**Occupation at the centre.** The four states have weights 1 (empty), 2 (one electron, two spins) and 1 (pair), times their Boltzmann factors. With $\mu=E(2)/2$,

$$p_+=\frac{2e^{U/2k_BT}}{2+2e^{U/2k_BT}}=\frac{1}{1+e^{-U/2k_BT}} .$$

## 6. Comparison with the full two-electron problem

The general statement concerns the ground energy $E_{\rm full}$ of $H_2$, with no restriction to one orbital. Two bounds hold.

- The variational theorem gives $E_{\rm full}\le-2(Z-5/16)^2$.
- The repulsion is non-negative, so $E_{\rm full}\ge-2Z^2$.

$E(1)=-Z^2$ is shared by the model and the full problem. Hence

$$I_1^{\rm full}\ge I_1^{\rm model},\qquad 0\le U_{\rm full}\le\frac54Z-\frac{25}{128}.$$

### Three basis functions

To tighten the bound, let the pair function depend on the electron separation. Use

$$s=r_1+r_2,\qquad t=r_1-r_2,\qquad u=r_{12},$$

$$f=e^{-s}P,\qquad P=1+bu+ct^2,$$

and scale all lengths in $f$ by $\zeta$. The volume element is proportional to $u(s^2-t^2)\,ds\,dt\,du$. All integrands are even in $t$, so the domain $0\le t\le u\le s$ suffices.

The chain rule gives the kinetic density, with subscripts on $P$ for derivatives:

$$|\nabla_1f|^2+|\nabla_2f|^2=e^{-2s}\left\{2\left(P^2+P_t^2+P_u^2\right)+\frac{4P_u\left[-s(u^2-t^2)P+t(s^2-u^2)P_t\right]}{u(s^2-t^2)}\right\}.$$

Let $N$, $K$, $A$ and $B$ be the integrals of $f^2$, of this kinetic density, of $f^2(1/r_1+1/r_2)$ and of $f^2/r_{12}$, with a common constant factor dropped. They are polynomials:

$$N=\frac12+\frac{35}{16}b+\frac32c+3b^2+\frac{77}{16}bc+\frac92c^2,$$

$$K=1+\frac{25}{8}b+3c+4b^2+\frac{73}{8}bc+15c^2,$$

$$A=1+\frac{15}{4}b+3c+\frac92b^2+\frac{35}{4}bc+9c^2,$$

$$B=\frac{5}{16}+b+\frac{9}{16}c+\frac{35}{32}b^2+\frac32bc+\frac{39}{32}c^2 .$$

With $W=-2ZA+2B$, scaling gives

$$E(\zeta)=\frac{\zeta^2K+\zeta W}{N},\qquad \zeta_{\min}=-\frac{W}{2K},\qquad E_{\min}=-\frac{W^2}{4KN}.$$

**Check.** $b=c=0$ gives $W=-2Z+5/8$, $K=1$, $N=1/2$, and so $E_{\min}=-2(Z-5/16)^2$. The one-orbital model is the first basis function of this set.

**Numbers for $Z=2$.** Choose $b=4/25$ and $c=1/25$. Any choice gives an upper bound to $E_{\rm full}$. Here $\zeta_{\min}=$ 1.816.

| Quantity (Ry\*) | One orbital | Three functions | Meaning for the full problem |
|---|---|---|---|
| $E(2)$ | −5.70 | −5.80 | upper bounds |
| $I_1$ | 1.70 | 1.80 | lower bounds |
| $I_2$ | 4 | 4 | minus the ground energy of $H_1$ |
| $U$ | 2.30 | 2.20 | upper bounds |

The correlated function lowers $E(2)$ by 0.110 Ry\*. The same amount is added to $I_1$ and taken from $U$.

### A change of sign at $Z=1$

In the one-orbital model, for $Z>5/16$, a second electron is bound when $I_1>0$, that is when $\sqrt2\,(Z-5/16)>Z$:

$$Z>Z_c=\frac58\left(1+\frac{1}{\sqrt2}\right)=\text{1.067} .$$

For a single donor, $Z=1$, the model gives $E(2)=$ −0.9453 Ry\*. This lies above $E(1)=-1$ Ry\*, so the model does not bind the pair.

Now take $b=1/2$, $c=0$. The result is $E_{\min}=$ −1.017 Ry\*, below $-1$ Ry\*. The full Hamiltonian therefore binds a second electron at $Z=1$. The missing binding is a consequence of the one-orbital restriction, not of $H_2$.

## 7. Numbers for a double donor in silicon

Take a model double donor in Si. The exercise gives two ionisation readings: 107 meV for the first electron and 256 meV for the second.

**Fix the scale.** The second reading involves one electron, so $I_2=4\,\mathrm{Ry}^*$ gives

$$\mathrm{Ry}^*=\frac{I_2}{4}=\text{64.0}\ \text{meV}.$$

**Length scale.** With the compiled static permittivity $\varepsilon=$ 11.7 (Ioffe Institute, 300 K),

$$\frac{m^*}{m_e}=\varepsilon^2\,\frac{\mathrm{Ry}^*}{\mathrm{Ry}}=\text{0.644},\qquad a^*=\varepsilon a_0\frac{m_e}{m^*}=\text{0.962}\ \text{nm}.$$

Here $\mathrm{Ry}$ and $a_0$ are the Rydberg energy and the Bohr radius. This mass is a fitted parameter of the model, not a band mass of silicon.

The radial density $r^2\varphi^2$ peaks at $a^*/\zeta$. That is 0.481 nm with one electron and 0.570 nm with two.

**Predict the first level.**

| Quantity | Reading | One orbital | Full problem |
|---|---|---|---|
| $I_1$ (meV) | 107 | 108.5 | at least 115.5 |
| $U$ (meV) | 149 | 147.5 | at most 140.5 |
| $I_2/I_1$ | 2.39 | 2.36 | at most 2.22 |

The one-orbital value of $I_1$ differs from the reading by 1.5 meV. The full problem differs by at least 8.5 meV. Improving the wave function moves the prediction away from the reading.

The ratio $I_2/I_1$ does not contain $\mathrm{Ry}^*$. For $Z=2$ the full problem keeps it below the ratio of the readings. No choice of $m^*$ and $\varepsilon$ common to both charge states can therefore make $H_1$ and $H_2$ reproduce both readings. At least one premise of section 1 must be given up for such a donor. The close one-orbital value is no evidence for those premises.

**Occupation.** At 300 K, with the one-orbital $U$ and $\mu$ at the centre of the window, $p_+=$ 0.945.

## 8. Problems

**1. Frozen orbital.** Keep $\zeta=Z$ for the pair. Find $I_1$ and $U$ for $Z=2$.

*Answer.* $E_2(Z)=-2Z^2+5Z/4$. Thus $I_1=Z^2-5Z/4=3/2$ Ry\* and $U=5Z/4=5/2$ Ry\*. Relaxing the orbital raises $I_1$ and lowers $U$ by $25/128$ Ry\*.

**2. Another host.** Double $\varepsilon$ at fixed $m^*$, starting from the scale of section 7. Find the one-orbital $I_1$.

*Answer.* $\mathrm{Ry}^*\propto\varepsilon^{-2}$, so all energies fall to one quarter: $I_1=$ 27.1 meV. The length $a^*$ doubles, and $I_2/I_1$ is unchanged.

**3. Higher core charge.** Two electrons are bound to a core with $Z=3$. Find $I_1$, $I_2$ and $U$ in the one-orbital model.

*Answer.* $I_1=$ 5.45 Ry\*, $I_2=9$ Ry\*, $U=$ 3.55 Ry\*. The ratio $U/I_2=5/(4Z)-25/(128Z^2)$ is smaller than for $Z=2$.